# A GW gap flat in band count need not be converged

**The argument under review.** A one-shot GW calculation for a crystal resembling zinc oxide is run with a dielectric matrix cut off at 100 eV. Raising the number of bands from 821 to 1243 changes the gap by 0.001 eV. The argument continues: the sum over empty states is the slow part of GW; that sum has stopped changing; therefore the gap is converged.

The first observation is accepted. The question is whether the conclusion follows, and the comment below takes it up on the same model crystal.

**What is held fixed**

The gap is the starting gap, plus the difference between exchange and the mean-field exchange-correlation potential, plus a correlation part. Neither of the first two contains the band count $N_b$ or the dielectric cutoff $E_\epsilon$. They cancel when two settings are compared, so it suffices to follow

$$C(N_b,E_\epsilon)=\Sigma_c-\Sigma_v ,$$

where $c$ and $v$ label the conduction and valence edges and $\Sigma$ is the correlation self-energy at the starting energy of each edge. Formulas are in Hartree atomic units.

The crystal is a model, not an ab initio calculation of ZnO. It has a zinc-blende cell with lattice constant 0.46 nm and 18 valence electrons. The nine filled orbitals are orthonormalized Gaussian Bloch sums: O 2s, O 2p and a compact Zn 3d shell of rms radius 0.053 nm. Their energies are assigned, and the valence edge is O 2p with 25% Zn 3d weight. Empty states diagonalize the kinetic energy in the space orthogonal to the filled orbitals, and a rigid shift sets the starting gap to 3 eV. The Brillouin zone is sampled at $\Gamma$, and the term $\mathbf G=0$ is left out. "All bands" means the 1243 states of an 800 eV plane-wave basis.

**Where the two parameters enter**

At $\Gamma$ the orbitals can be chosen real. Define the pair amplitude

$$M_{nm}(\mathbf G)=\int\phi_n\phi_m e^{-i\mathbf G\cdot\mathbf r}\,d^3r .$$

A filled orbital $i$ and an empty orbital $j$ are separated by $D=\varepsilon_j-\varepsilon_i>0$. At imaginary frequency the two time orderings add to

$$\frac1{D-i\omega}+\frac1{D+i\omega}=\frac{2D}{D^2+\omega^2}.$$

With a factor 2 for spin and a minus sign because the density responds against a repulsive potential,

$$\chi^0_{\mathbf G\mathbf G'}(i\omega)=-\frac4V\sum_{ij}M_{ij}(\mathbf G)M^*_{ij}(\mathbf G')\frac{D}{D^2+\omega^2}.$$

The screened interaction obeys $W=v+v\chi^0W$ with $v=4\pi/G^2$. Solving for $W$ and subtracting $v$ gives

$$W_c=v^{1/2}\left[(1+X)^{-1}-1\right]v^{1/2},\qquad X=-v^{1/2}\chi^0v^{1/2}.$$

The matrix $X$ has no negative eigenvalues, so $W_c$ has no positive ones: screening weakens the repulsion.

The self-energy is $\Sigma(E)=\frac{i}{2\pi}\int G(E+\omega')W_c(\omega')\,d\omega'$. For $E$ in the gap, the poles of $G$ and $W_c$ lie in the second and fourth quadrants of $\omega'$. The contour can therefore be turned through the first and third onto $\omega'=i\omega$ without crossing a pole. The factor $i\,d\omega'$ becomes $-d\omega$. Since $W_c(i\omega)$ is even, the even part of $1/(e+i\omega)$ survives, which is $e/(e^2+\omega^2)$. Hence

$$\Sigma_n=-\frac1\pi\sum_m\int_0^\infty\frac{e_{nm}}{e_{nm}^2+\omega^2}\,\langle nm|W_c(i\omega)|nm\rangle\,d\omega,\qquad e_{nm}=\varepsilon_n-\varepsilon_m .$$

A band edge is approached from inside the gap. When $e_{nm}\to0^\pm$, the kernel with its factor $1/\pi$ tends to weight $\pm\frac12$ on $\omega=0$.

The signs can be read from one excitation of energy $\Omega$, which contributes $-2\Omega w^2/(\Omega^2+\omega^2)$ to the matrix element of $W_c$. Using

$$\int_0^\infty\frac{d\omega}{(a^2+\omega^2)(b^2+\omega^2)}=\frac{\pi}{2ab(a+b)},$$

the integral gives $+w^2/(\Omega+|e_{nm}|)$ for filled $m$ and $-w^2/(\Omega+|e_{nm}|)$ for empty $m$. Filled partners raise a level; empty partners lower it.

This pole sum was also evaluated independently, by diagonalizing the RPA excitation problem with 113 bands and a 100 eV cutoff. It gives 0.20437 eV for the valence edge and $-0.62103$ eV for the conduction edge, in agreement with the frequency integral to the printed digits.

Thus $N_b$ limits the sums over $j$ and $m$, while $E_\epsilon=Q^2/2$ limits $\mathbf G$ and $\mathbf G'$. Both limits act on the same amplitudes $M$.

**Why the band sum stops**

Let $c_n(\mathbf p)$ be the plane-wave coefficients of $\phi_n$. Multiplying two orbitals convolves their coefficients:

$$M_{nm}(\mathbf G)=\sum_{\mathbf p}c_n(\mathbf G-\mathbf p)\,c_m(\mathbf p).$$

Suppose $\phi_n$ has most of its weight below momentum $p_n$, and a high band $m$ has its weight near momentum $k_m$. The sum needs $|\mathbf G-\mathbf p|\lesssim p_n$ at $|\mathbf p|\approx k_m$. The triangle inequality then requires

$$k_m\lesssim |\mathbf G|+p_n\le Q+p_n .$$

Bands beyond this range barely couple to anything the truncated matrix contains. The band sum saturates near

$$E_{\rm sat}\sim\tfrac12(Q+p_n)^2=\left(\sqrt{E_\epsilon}+\sqrt{T_n}\right)^2,\qquad T_n=\tfrac12p_n^2 .$$

This is a scale rather than a sharp threshold, because the orbitals have tails and the high bands are orthogonalized plane waves.

For the d shell, $T_n$ can be estimated from the radius. A Gaussian orbital of angular momentum $\ell$ with density falling as $e^{-\alpha r^2}$ has $\langle r^2\rangle=(\ell+\frac32)/\alpha$ and $\langle p^2\rangle=(\ell+\frac32)\alpha$. Eliminating $\alpha$,

$$T=\frac{\hbar^2}{2m_e}\frac{(\ell+3/2)^2}{\langle r^2\rangle}\approx0.0381\ \mathrm{eV\,nm^2}\times\frac{3.5^2}{(0.053\ \mathrm{nm})^2}\approx166\ \mathrm{eV}.$$

At $E_\epsilon=100$ eV this gives $E_{\rm sat}\sim(10+12.9)^2\approx520$ eV, inside the 800 eV basis. At 300 eV it gives $(17.3+12.9)^2\approx910$ eV, outside it. The first band sum should finish within the available bands, and the second should not quite.

The amplitudes bear this out. For the valence edge, the summed weight $|M|^2$ on bands above number 821, averaged over $\mathbf G$, is 0.004 inside the 100 eV cutoff and 0.038 between 100 and 300 eV. A test required the first to be less than half the second; it is about a ninth. The high bands have partners, but mostly in the part of the matrix that was discarded.

The inference under review fails here. At best, flatness in $N_b$ shows that the gap of the problem truncated at $Q$ has settled. It gives no information about the rest of the matrix. Even the first reading needs care, because the gap is a difference: at a 60 eV cutoff, going from 113 to 229 bands lowers both edges by about 0.085 eV, yet changes the gap by less than 0.001 eV. The separate edges should be watched as well.

**The two-parameter scan**

The correlation part of the gap, in eV, is:

| $E_\epsilon$ (eV) | 113 bands | 411 | 821 | 1243 |
|---|---|---|---|---|
| 60 | −0.870 | −0.874 | −0.876 | −0.876 |
| 100 | −0.825 | −0.678 | −0.664 | −0.663 |
| 180 | −0.700 | −0.349 | −0.284 | −0.274 |
| 300 | −0.640 | −0.143 | −0.005 | 0.020 |

The last column is tied to the 800 eV plane-wave basis. With an 1100 eV basis and all of its 1989 bands, the entry at 300 eV rises by 0.005 eV, the one at 180 eV by 0.001 eV, and the one at 100 eV changes by less than 0.001 eV. The third decimal of the 300 eV entry, and of shifts measured to it, is therefore not converged in the basis.

The plateau is the end of the 100 eV row. Its last step is $-0.6626-(-0.6639)=0.0013$ eV. Raising both parameters from that same starting point, to 1243 bands and 300 eV, gives

$$0.0195-(-0.6639)=0.6834\ \mathrm{eV}.$$

The movement is some five hundred times the change that was taken as evidence of convergence. Relative to the largest setting, the gap on the plateau is too small by this amount.

The other axis can mislead in the same way. With 113 bands, raising the cutoff from 180 to 300 eV moves the gap by 0.06 eV; with all bands the same change moves it by 0.29 eV. Too few bands hide the cutoff dependence, just as too small a matrix hides the band dependence.

Nor can the two parameters be converged separately and the corrections added. Start from 60 eV and 113 bands. The cutoff correction at 113 bands is $-0.6399+0.8698=0.2299$ eV. The band correction at 60 eV is $-0.8761+0.8698=-0.0063$ eV. Their sum is 0.224 eV, whereas the joint change is $0.0195+0.8698=0.889$ eV. The missing 0.67 eV belongs to bands and reciprocal vectors that contribute together.

**What lies beyond the cutoff**

The size of the omitted part can be derived in a uniform gas of density $\rho$. Take the state at zero momentum and let $Q$ be large compared with the Fermi momentum. A partner at momentum $q$ has energy $a=q^2/2$ above it. Every electron in the gas responds at nearly this same energy, and there are $\rho/2$ per spin, so

$$\chi^0\approx-4\,\frac{\rho}{2}\,\frac{a}{a^2+\omega^2}=-\frac{2\rho a}{a^2+\omega^2}.$$

If $a$ is also large compared with the plasma frequency, $v\chi^0$ is small and $W_c\approx v^2\chi^0$. With $e_{nm}=-a$, the contribution at momentum $q$ is

$$s(q)=\frac1\pi\int_0^\infty\frac{a}{a^2+\omega^2}\,\frac{16\pi^2}{q^4}\left(-\frac{2\rho a}{a^2+\omega^2}\right)d\omega
=-\frac{32\pi\rho}{q^4}\int_0^\infty\frac{a^2\,d\omega}{(a^2+\omega^2)^2}.$$

The last integral is $\pi/(4a)=\pi/(2q^2)$, so $s(q)=-16\pi^2\rho/q^6$. Integrating over momenta outside $Q$,

$$R(Q)=\int_Q^\infty\frac{q^2\,dq}{2\pi^2}\,s(q)=-8\rho\int_Q^\infty\frac{dq}{q^4}=-\frac{8\rho}{3Q^3}.$$

For a gas with the model's mean density, 18 electrons in 0.02433 nm$^3$, quadrature of the full RPA expression at $Q=226.8$ nm$^{-1}$ gives $-0.004611$ eV against $-0.004603$ eV from this law.

In a crystal, the large-$G$ response involves the Fourier component $\rho_{\mathbf G-\mathbf G'}$ of the density. If all partners $m$ are given the common energy $a$, completeness gives

$$\sum_mM^*_{nm}(\mathbf G)M_{nm}(\mathbf G')=\int\phi_n^2e^{i(\mathbf G-\mathbf G')\cdot\mathbf r}d^3r .$$

Summing over $\mathbf G-\mathbf G'$ rebuilds the density at each point, and $\rho$ is replaced by

$$\bar\rho_n=\int\phi_n^2(\mathbf r)\rho(\mathbf r)\,d^3r .$$

To leading order, the gap still missing at cutoff $Q$ is therefore

$$\Delta C\approx\frac{8}{3Q^3}\left(\bar\rho_v-\bar\rho_c\right).$$

An orbital that sits where the density is high has more left to lose. Here $\bar\rho_v=3864$ nm$^{-3}$ and $\bar\rho_c=634$ nm$^{-3}$, so the estimate says that the gap opens as the cutoff rises. If the two overlaps were equal, the leading errors would cancel in the gap while both levels remained unconverged.

**How far the estimate can be trusted**

Between 180 and 300 eV the estimate gives 0.39 eV and the calculation 0.29 eV. This agreement in sign and rough size should not be overread. Since $Q^{-3}\propto E_\epsilon^{-3/2}$, the law makes the step from 100 to 180 eV larger than the step from 180 to 300 eV by a factor

$$\frac{100^{-3/2}-180^{-3/2}}{180^{-3/2}-300^{-3/2}}\approx2.6 .$$

Summing the law over the model's discrete reciprocal vectors, instead of integrating, lowers this factor to 2.35. The calculated steps are 0.388 and 0.294 eV, a ratio of 1.3. The scan has not reached the asymptotic regime. The compact d shell is a natural suspect, since the law needs $E_\epsilon$ well above the orbital kinetic energy. Yet widening that shell to an rms radius of 0.080 nm, which lowers its estimated kinetic energy from 166 to 73 eV, leaves the ratio near 1.3. The slow approach to the law is therefore not explained by the d shell alone, and its cause is left open here.

The separate levels show the same limitation. From 100 to 300 eV the valence edge falls by 0.55 eV, as the law's sign requires, but the conduction edge rises by 0.13 eV, which it does not. Several effects absent from the leading law can raise a level. First, newly admitted amplitudes to filled partners contribute with a positive sign. Second, enlarging the matrix alters screening within the old block. Label the old and new vectors 1 and 2. Block inversion gives

$$\left[(1+X)^{-1}\right]_{11}=\left[1+X_{11}-X_{12}(1+X_{22})^{-1}X_{21}\right]^{-1}.$$

The subtracted matrix has no negative eigenvalues, so the inverse is at least as large as $(1+X_{11})^{-1}$. For a pair whose amplitudes lie wholly in block 1, $W_c$ becomes less negative. If the partner is empty, its downward push weakens and the level rises. Third, a partner with amplitudes in both blocks also feels the coupling between them, whose sign is not fixed. Split by partner, the 0.13 eV consists of about $+0.14$ eV from filled partners and $-0.01$ eV from empty ones, whose separate contributions nearly cancel. In this model the conduction edge rises mainly because of its filled partners.

The largest setting is not converged either. Scaling the last step by the leading law gives a remainder of

$$\frac{0.294}{(300/180)^{3/2}-1}\approx0.26\ \mathrm{eV}.$$

Because the steps decrease more slowly than the law, this is an indication of size and not a bound. The band count also matters again: its last step is 0.025 eV at 300 eV, nearly twenty times that at 100 eV.

**Is the d character responsible?**

In part. The calculation was repeated with the d admixture removed from the valence edge. The filled space, the assigned level energies and the empty states were held fixed, so the filled d shell was still present. With all bands, the shift from 100 to 300 eV falls from 0.68 to 0.55 eV. The admixture increases the error by 0.14 eV, but most of the error remains for a pure O 2p edge. In this model, d admixture at the edge enlarges the cutoff dependence but does not account for most of it. The pure O 2p edge was run only with all bands, so its flatness against the band count was not tested, and the role of the filled d shell in the screening was not isolated.

**The model beside real zinc oxide**

Zinc oxide normally has the wurtzite structure, a gap of roughly 3.4 eV and an electronic dielectric constant of roughly 3.7. The cell volume and the placing of the d level 7 eV below the valence edge are in its rough regime. The starting gap of 3 eV is a round input, well above what semilocal density functionals give.

Leaving out the $\mathbf G=0$ term is a serious omission for the value of $C$. For $m=n$ the amplitude tends to 1 at small $q$, and the limits $\pm\frac12$ found above move the two edges towards each other. Replacing the zone by a sphere of equal volume and radius $q_B$,

$$\Delta C_0=-\left(1-\frac1\epsilon\right)\int_{q<q_B}\frac{d^3q}{(2\pi)^3}\frac{4\pi}{q^2}=-\left(1-\frac1\epsilon\right)\frac{2q_B}{\pi}\approx-9.0\ \mathrm{eV}.$$

This estimate uses the long-wavelength $\epsilon$ throughout the zone. Screening weakens as $q$ grows, so the magnitude is overstated, by roughly 1 eV for a typical model $\epsilon(q)$. The term is still far larger than anything in the table, and the values of $C$ there are therefore not corrections to be added to a ZnO gap. Nor is this term wholly indifferent to convergence: its prefactor is $9.0/(1-1/3.7)\approx12$ eV, so a change of 0.01 in $1/\epsilon$ would move the gap by 0.12 eV. That dependence has not been calculated here.

Other simplifications affect the shift as well. In the asymptotic cutoff sum between 100 and 300 eV, $\Gamma$ sampling gives 0.86 of the continuum value, an error of 14%. The renormalization factors, computed with 113 bands at 100 eV, are 0.98 and 0.99, a change of about 2% within the model. Every excitation lowers these factors, and those entering through $\mathbf G=0$ are left out, so the reduction in a real crystal would be larger. The empty states feel no attractive ionic potential, which makes excitations out of compact orbitals too costly, and the Zn 3s and 3p shells are absent. The effect of these two on the shift is not known from this calculation. The figure of 0.68 eV thus illustrates the mechanism; it is not the error of any particular ZnO calculation.

In a gate stack the individual edges matter as well as the gap, since each enters a barrier to the neighbouring oxide. With the electrostatic alignment and the oxide's own edges held fixed, the model's unequal shifts of $-0.55$ and $+0.13$ eV would alter the hole barrier more than the electron barrier. For scale, the thermal energy at 350 K is 0.03 eV. Real stacks add interface dipoles, defects and disorder, none of which is described here.

**What would support the claim**

The argument needs a different test. At a proposed setting, raise $N_b$ and $E_\epsilon$ together, with the bands extended so that $(\sqrt{E_\epsilon}+\sqrt{T_n})^2$ stays within their range. Then vary each parameter separately at the new setting. Extrapolation in $E_\epsilon^{-3/2}$ is justified once successive steps follow that law; in the present scan they do not. The plane-wave basis must grow too, because it limits the bands available.

The reported 0.001 eV can stand as the change in the gap between 821 and 1243 bands at a 100 eV cutoff. It cannot stand as the uncertainty of the gap. The numerical output follows.

## Computed results

```
MODEL CRYSTAL IN THE ROUGH REGIME OF ZnO
lattice constant = 0.460 nm
cell volume = 0.02433 nm^3
rms radii O s, O p, Zn d = 0.058, 0.069, 0.053 nm
filled levels O s, Zn d = -20.0, -7.0 eV
starting gap = 3.00 eV
d weight at valence edge = 0.25
plane-wave basis cutoff = 800 eV
plane waves = 1243; valence electrons = 18
CORRELATION PART OF GAP (eV)
cutoff eV | G count | bands:      113      229      411      821     1243
       60 |      26 |         -0.8698  -0.8692  -0.8739  -0.8759  -0.8761
      100 |      58 |         -0.8254  -0.7212  -0.6779  -0.6639  -0.6626
      180 |     136 |         -0.7004  -0.4893  -0.3486  -0.2838  -0.2744
      300 |     282 |         -0.6399  -0.3612  -0.1427  -0.0053   0.0195
CONVERGENCE
last band step at 100 eV cutoff = 0.0013 eV
joint shift, 821 bands/100 eV to 1243/300 eV = 0.6834 eV
cutoff shift at all bands, 100 to 300 eV = 0.6821 eV
last band step at 300 eV cutoff = 0.0248 eV
valence edge shift, 100 to 300 eV = -0.5520 eV
conduction edge shift, 100 to 300 eV = 0.1300 eV
MECHANISM
weight on bands above 821, G inside 100 eV = 0.004149
same weight, G from 100 to 300 eV = 0.038268
orbital weight captured, G from 180 to 300 eV = 0.9801
cutoff shift without edge d admixture = 0.5451 eV
density overlap, valence = 3864.1 nm^-3
density overlap, conduction = 633.7 nm^-3
gap step 180 to 300 eV, computed = 0.2938 eV
gap step 180 to 300 eV, leading estimate = 0.3864 eV
INDEPENDENT CHECKS
valence Sigma, integral / pole sum = 0.20437 / 0.20437 eV
conduction Sigma, integral / pole sum = -0.62103 / -0.62103 eV
largest pair-amplitude difference = 1.74e-16
uniform-gas tail momentum = 226.8 nm^-1
uniform-gas tail, RPA / law = -0.004611 / -0.004603 eV
SIZES OF NEGLECTED EFFECTS
rough electronic dielectric constant = 3.7
omitted G=0 correlation in gap = -9.00 eV
Z valence, conduction (113 bands, 100 eV) = 0.983, 0.992
Gamma lattice sum / continuum tail = 0.863
thermal energy at 350 K = 0.0302 eV
```
